# Why fluorinated alumina needs a volatile-forming reaction at 573 K

**Q.** I expose alumina to HF at 573 K and its surface turns into aluminium fluoride. Then I have to dose trimethylaluminium, Al(CH3)3, to take the fluoride off. Why can't I just pump and let the AlF3 sublime? I am told that its sublimation enthalpy is near 300 kJ/mol, but that number alone doesn't tell me how long I would wait.

**A.** It doesn't. The enthalpy has to be combined with the temperature and the sublimation entropy to give a pressure, and the pressure has to be turned into a flux before it can be compared with an etch rate.

Take the pressure first. Let solid AlF3 be in equilibrium with its vapour of single AlF3 molecules, treated as an ideal gas. The molar chemical potential of the gas at pressure $p$ is

$$\mu_g(p)=\mu_g^0+RT\ln\frac{p}{p_0},$$

where $p_0=1$ bar is the standard pressure. That of the solid, $\mu_s^0$, hardly depends on such low pressures. At equilibrium, moving a molecule from solid to gas changes no free energy, so $\mu_g(p_s)=\mu_s^0$ and

$$RT\ln\frac{p_s}{p_0}=-(\mu_g^0-\mu_s^0)=-(H-TS).$$

Here $H$ and $S$ are the enthalpy and entropy gained on sublimation at standard pressure. Dividing by $RT$ and exponentiating gives

$$p_s=p_0\,e^{-H/RT}\,e^{S/R}.$$

The first exponential is the penalty for leaving the lattice. The second is the reward for the freedom of the gas.

**Q.** What are the numbers?

**A.** I use rough round values in the regime of AlF3: $H=300$ kJ/mol and $S=200$ J/(mol K), both taken as constant. At 573 K, $RT=4.764$ kJ/mol, so $H/RT=62.97$ and $S/R=24.05$. The exponent is $-62.97+24.05=-38.92$, and

$$p_s\approx 9.4\times10^{-15}\ \text{Torr}.$$

The entropy matters a great deal: it raises the pressure by $e^{24}$, yet the enthalpy still wins.

A consistency check shows what the solid's volume contributes; it uses the same $H$ and $S$, so it does not test their values. Along the coexistence line the Clapeyron equation reads

$$\frac{dp}{dT}=\frac{H}{T(V_g-V_s)},$$

with $V_g=RT/p$ and $V_s$ the molar volumes of gas and solid. In this model the pressure is 1 bar where $H=TS$, at 1500 K. Integrating numerically from there down to 573 K, with $V_s$ kept, gives $9.42\times10^{-15}$ Torr, against $9.43\times10^{-15}$ Torr from the formula. Neglecting the solid's volume is therefore harmless.

**Q.** But I am pumping. The vapour never reaches equilibrium, so why should an equilibrium pressure limit me?

**A.** Because it tells us how fast the surface emits. Start with the flux that a gas sends onto a wall. Let $n$ be the number of molecules per volume, $m$ the molecular mass, and $u$ the velocity component towards the wall. Molecules with component $u$ arrive at a rate $nu$ times their probability density, so

$$J=n\sqrt{\frac{m}{2\pi kT}}\int_0^\infty u\,e^{-mu^2/2kT}\,du .$$

The integral is $kT/m$, since the integrand is the derivative of $-(kT/m)\,e^{-mu^2/2kT}$. Therefore $J=n\sqrt{kT/2\pi m}$. With $n=p/kT$,

$$J(p)=\frac{p}{\sqrt{2\pi mkT}}.$$

Now let the solid sit in its own equilibrium vapour. A fraction $a$ of the arriving molecules sticks, with $a\le1$. Since the solid neither grows nor shrinks, it must emit $aJ(p_s)$. Next remove the vapour. If the surface keeps its temperature and structure, its atoms go on emitting at the same rate, because emission is their own thermal motion. Pumping stops molecules from coming back; it doesn't pull extra ones out. The largest net loss is thus $J(p_s)$, reached for $a=1$ with nothing returning.

**Q.** It seems odd that tightly bound molecules could leave as fast as free ones arrive.

**A.** A simple well shows the balance. Suppose that molecules inside a surface well have potential energy lower by $W$. At equilibrium their density there is $ne^{W/kT}$. To escape they need an outward velocity above $u_W$, where $mu_W^2/2=W$. The escaping flux is

$$ne^{W/kT}\sqrt{\frac{m}{2\pi kT}}\int_{u_W}^\infty u\,e^{-mu^2/2kT}du
=ne^{W/kT}\sqrt{\frac{kT}{2\pi m}}\,e^{-W/kT}.$$

The exponentials cancel and leave $n\sqrt{kT/2\pi m}$, the arriving flux. Many molecules are in the well, few can climb out, and the two effects compensate. For a strongly bound solid the vapour density $n$ that achieves this balance is tiny, and so is the emission.

**Q.** Then give me a rate in nanometres per second.

**A.** At $p_s$ the flux is $1.51\times10^6$ molecules per cm² per second, or $1.51\times10^{-8}$ per nm² per second. With a density of 3.0 g/cm³ and a molar mass of 83.98 g/mol, one AlF3 unit occupies $\Omega=0.0465$ nm³. The largest sublimation rate is

$$\Omega J(p_s)=0.0465\times1.51\times10^{-8}
\approx7.0\times10^{-10}\ \text{nm/s}.$$

As a useful rate, take 0.05 nm of fluoride in a 10 s step, which is 0.005 nm/s. Sublimation falls short by a factor of about $7\times10^6$. Losing that 0.05 nm would take at least about 2.3 years in this model. A sticking coefficient below one, or gas that scatters molecules back, makes the wait longer.

**Q.** Could the vapour contain something other than single molecules? And my film is surely not a good crystal.

**A.** Both can be sized. For $2\,\mathrm{AlF_3}\rightleftharpoons\mathrm{Al_2F_6}$ in the gas, let pairing release enthalpy $B$ and cost entropy $\Sigma$, per mole of pairs. Equality of the pair's chemical potential with that of two single molecules gives

$$\frac{p_{\rm pair}}{p_s}=\frac{p_s}{p_0}\,e^{B/RT-\Sigma/R}.$$

With rough values $B=210$ kJ/mol and $\Sigma=150$ J/(mol K), the ratio is $2.6\times10^{-6}$. The binding is strong, but the vapour is so thin that partners hardly meet.

A disordered film has a higher free energy than a crystal. If the excess is 20 kJ/mol, the pressure rises by $e^{20/4.764}\approx67$. The shortfall is still about $10^5$.

**Q.** What would make sublimation fast enough?

**A.** A hotter surface or a weaker lattice. With $S$ fixed, the model reaches 0.005 nm/s at 767 K. At 573 K it would need a sublimation enthalpy of about 225 kJ/mol instead of 300.

The first figure extrapolates in temperature, so $H$ may drift. Let $C$ be the heat capacity of the gas minus that of the solid. Then $H(T)=H+C(T-T_1)$, with $T_1=573$ K. Without the solid's volume, the Clapeyron equation becomes $d\ln p/dT=H(T)/RT^2$. The drift therefore adds to $\ln p$ at $T_2$ the amount

$$\frac{C}{R}\int_{T_1}^{T_2}\frac{T-T_1}{T^2}dT
=\frac{C}{R}\left[\ln\frac{T_2}{T_1}+\frac{T_1}{T_2}-1\right].$$

For a rough $C=-20$ J/(mol K) and $T_2=767$ K, the pressure is multiplied by 0.91, a minor change.

So your "have to" holds under a condition. For purely thermal removal at a useful rate at 573 K, the fluoride needs some reaction that makes volatile products. Ligand exchange is one such reaction; these estimates do not exclude others.

**Q.** Fine, but the lattice still has to be taken apart. How can trimethylaluminium avoid the 300 kJ/mol?

**A.** It need not avoid it. Consider

$$\mathrm{AlF_3(s)}+2\,\mathrm{Al(CH_3)_3(g)}\rightarrow3\,\mathrm{AlF(CH_3)_2(g)}.$$

One aluminium comes from the solid and two from the reagent. The three fluorines end up on three different molecules, each with two methyl groups. To find the product pressure, split the reaction on paper into sublimation of AlF3 and exchange of ligands in the gas. Free energy depends on the end points, so this bookkeeping is valid even if no free AlF3 molecule ever forms on the real surface.

For the gas step I make a deliberately plain assumption: swapping a methyl for a fluorine between aluminium atoms costs no energy, and the entropy changes only through the number of ways to place the ligands. Let a fraction $x$ of all ligands be fluorine, placed at random, three to each aluminium. The fractions of molecules are then

- AlF3: $x^3$,
- AlF(CH3)2: $3x(1-x)^2$, because the fluorine has three possible places,
- Al(CH3)3: $(1-x)^3$.

With $p_x$ the product pressure and $p_T$ the trimethylaluminium pressure, the equilibrium constant of the gas step is

$$\frac{p_x^3}{p_s\,p_T^2}
=\frac{[3x(1-x)^2]^3}{x^3\,[(1-x)^3]^2}=27.$$

The total pressure cancels because three molecules stand on each side. The solid fixes the AlF3 pressure at $p_s$, so

$$p_x=3\,(p_s\,p_T^2)^{1/3}.$$

**Q.** So the tiny pressure enters through a cube root?

**A.** For single product molecules, yes, and that is the main point. Inserting $p_s$ gives

$$\frac{p_x}{p_0}=3\left(\frac{p_T}{p_0}\right)^{2/3}e^{-(H-TS)/3RT}.$$

The standard free-energy cost of a lattice unit, $H-TS=185.4$ kJ/mol, is shared among three product molecules, about 62 kJ/mol for each. Since the exponential of the cost sets the pressure, dividing the cost by three changes the pressure enormously. The factor $(p_T/p_0)^{2/3}$ takes some of this back, because the reagent is dilute.

At fixed $p_T$, the apparent enthalpy of the product pressure, $-R\,d\ln p_x/d(1/T)$, should be $H/3=100$ kJ/mol. This was tested with a simulation of rate equations in which molecules meet at random and trade one randomly chosen ligand each. Trimethylaluminium was held at 1 bar and AlF3 at $p_s$, with no mixed molecules at the start. Runs at 1300 and 1350 K, model temperatures chosen to keep the pressures within a convenient range, settled at an exchange constant of 27.00 and an apparent enthalpy of 100.0 kJ/mol.

**Q.** What does this give for my reactor, with 0.1 Torr of trimethylaluminium at 573 K?

**A.** In Torr,

$$p_x=3\,(9.43\times10^{-15}\times0.10^2)^{1/3}
\approx1.4\times10^{-5}\ \text{Torr}.$$

That is $1.4\times10^9$ times the AlF3 pressure. The corresponding flux, with the product's molar mass of 76.05 g/mol, is $2.30\times10^{15}$ per cm² per second, or 23.0 per nm² per second. Three product molecules carry away one AlF3 unit, so the rate ceiling is

$$\frac{\Omega J(p_x)}{3}=\frac{0.0465\times23.0}{3}\approx0.36\ \text{nm/s}.$$

This is about 71 times the useful rate. The surface reaction may run at 1.4% of the ceiling and still do the job.

**Q.** Is that a prediction of my etch rate?

**A.** No. It is the most that single product molecules could carry off if the surface held as many of them as at equilibrium and each arriving product molecule could react back. With products pumped away, I assume that their coverage does not exceed the equilibrium value. Real reaction barriers can make the rate much smaller. Under the assumptions made for the swap, volatility no longer rules out a useful rate; this does not show that the reaction is fast.

Nor does it explain why a cycle stops by itself. That requires the reagent to remove fluoride while leaving the oxide beneath, a selectivity that I have not calculated.

**Q.** Your energy-free swap worries me. What if the exchange is uphill?

**A.** Let it cost an additional enthalpy $E$ per mole of reaction as written. The constant 27 becomes $27e^{-E/RT}$. Taking the cube root multiplies $p_x$, and hence the ceiling, by $e^{-E/3RT}$. The ceiling falls to the useful rate when

$$E=3RT\ln(71.2)=3\times4.764\times4.27\approx61\ \text{kJ/mol}.$$

At that point the surface would have to work at full efficiency, so removal by single product molecules alone needs a smaller $E$. If the product also leaves as pairs, a possibility taken up below, a larger $E$ can be tolerated. A downhill exchange raises the ceiling, and this appears to be the real case. Hartree–Fock and MP2 energies in small basis sets (6-31G* and def2-SVP), at typical unrelaxed geometries and without vibrational corrections, put $E$ between about $-59$ and $-66$ kJ/mol. With $E=-60$ kJ/mol the ceiling for single product molecules rises by $e^{60/14.3}\approx67$. The figures for the energy-free swap are then on the low side.

**Q.** And if I starve the reactor of reagent, or make it much hotter?

**A.** At fixed temperature the ceiling for single product molecules varies as $p_T^{2/3}$. To lower it by 71.2, the reagent pressure must fall by $71.2^{3/2}\approx600$, to about $1.7\times10^{-4}$ Torr. As $p_T$ goes to zero the exchange channel closes, and slow sublimation is left.

With heating, $p_s$ climbs towards $p_T$ and the advantage shrinks, since

$$\frac{p_x}{p_s}=3\left(\frac{p_T}{p_s}\right)^{2/3}.$$

The other mixed molecule, AlF2(CH3), then matters as well. Its random fraction is $3x^2(1-x)$, so its ratio to AlF(CH3)2 is $x/(1-x)$. Since $p_s/p_T=[x/(1-x)]^3$, this ratio equals $(p_s/p_T)^{1/3}$. At 573 K and 0.1 Torr it is $4.6\times10^{-5}$, so leaving that molecule out is safe here.

**Q.** You dismissed pairs of AlF3 because the vapour was thin. The product vapour is much denser. Do its molecules pair?

**A.** Here the neglect can fail, though in a direction that helps removal. Two AlF(CH3)2 molecules can share fluorine bridges. I have no computed binding for them, so as a trial I borrow the values used for Al2F6. The pairing formula, with $p_x$ in place of $p_s$, then gives $3.7\times10^3$ pairs per single molecule. The figure is very sensitive to the binding: 180 kJ/mol would give about 7 and 160 kJ/mol about 0.1.

The single-molecule pressure does not fall as a result: the solid and the reagent, both held fixed, still determine it. The pairs come in addition. Their pressure is proportional to $p_x^2$, so at fixed temperature it varies as $p_s^{2/3}p_T^{4/3}$, and the cube root no longer describes the total removal when pairs dominate. The energy account changes too. With energy-free swaps, making three single product molecules still costs the full 300 kJ/mol. Joining them into one and a half pairs returns $1.5\times210=315$ kJ/mol, enough to cover it, though only narrowly: a binding below 200 kJ/mol would not. If the borrowed binding is realistic, the product keeps much of the fluorine bridging that held the solid together, but in a small molecule that can leave.

**Q.** Would I then etch thousands of times faster?

**A.** Not necessarily, because the reagent supply leaves little room for it. At the single-molecule ceiling, reagent arrives $1.1\times10^4$ times faster than it is consumed. A pair contains two product molecules and, being twice as heavy, strikes or leaves a surface $\sqrt2$ times less often at equal pressure. Pairs would therefore raise the consumption by about $3.7\times10^3\times2/\sqrt2\approx5\times10^3$. Roughly half of all arriving reagent would have to react. Under those conditions supply and surface kinetics, rather than volatility, would set the pace.

The reagent itself can also pair. With a rough binding of 85 kJ/mol and an entropy cost of 175 J/(mol K), there are $5\times10^{-6}$ pairs per single molecule, which is negligible. Mixed pairs of one product and one reagent molecule may not be negligible, since the reagent is so much more abundant than the product. Fluorine bridges can also join three or more product molecules into rings, which may be as important as the pairs. Both would add to the volatile products and are left out here.

**Q.** How close is all this to a real process?

**A.** The temperature, the reagent pressure and a step of seconds are in the range of thermal atomic layer etching of alumina with HF and trimethylaluminium, where removal is roughly some hundredths of a nanometre of oxide per cycle. My 0.05 nm refers to fluoride, so it sets a scale and is not an etch-per-cycle prediction. The enthalpy, entropy and density are rough values for crystalline AlF3, while a thin film grown by fluorination may be disordered. The 20 kJ/mol trial raised the sublimation rate by a factor of 67, far less than the missing factor of seven million. Treating the product as single molecules is a serious simplification: with the borrowed binding, pairs alone raise its total pressure by a factor of thousands, and larger rings are not included. Decomposition of trimethylaluminium, which would limit how hot the exchange step can be run, is not included.

For these parameters the conclusion on sublimation is robust, and the one on exchange is conditional: it opens a sufficient exit if the swap is not too far uphill, which the rough estimate of a downhill $E$ supports, and if the surface reaction is fast enough. The numerical output below gives the values to more digits than the rough inputs justify, so that the arithmetic can be followed.

## Table of computed values

```
INPUTS (rough round values)
temperature: 573 K
sublimation enthalpy: 300 kJ/mol
sublimation entropy: 200 J/(mol K)
AlF3 density: 3.0 g/cm3
AlF3 molar mass: 83.98 g/mol
AlF(CH3)2 molar mass: 76.05 g/mol
Al(CH3)3 pressure: 0.10 Torr
layer to remove: 0.05 nm in 10 s
useful rate: 0.0050 nm/s
SUBLIMATION
R T: 4.764 kJ/mol
H/(R T): 62.97; S/R: 24.05
standard free energy H - T S: 185.4 kJ/mol
temperature for 1 bar in this model: 1500 K
monomer pressure: 9.43e-15 Torr
Clapeyron integration: 9.42e-15 Torr
largest emission flux: 1.51e+06 per cm2 per s
volume per AlF3 unit: 0.0465 nm3
largest sublimation rate: 7.02e-10 nm/s
time to lose the layer: 2.26 years
useful rate / sublimation rate: 7.13e+06
temperature for useful rate: 767 K
enthalpy for useful rate at 573 K: 225 kJ/mol
LIGAND EXCHANGE (energy-neutral swaps)
simulated gas exchange constant: 27.00
simulated apparent enthalpy: 100.0 kJ/mol
AlF(CH3)2 pressure: 1.37e-05 Torr
pressure gain over AlF3 monomer: 1.45e+09
largest product flux: 2.30e+15 per cm2 per s
exchange rate ceiling: 0.356 nm/s
ceiling / useful rate: 71.2
efficiency needed for useful rate: 0.0140
tolerable exchange enthalpy: 61.0 kJ/mol
reagent arrival / reagent need at ceiling: 1.1e+04
NEGLECTED EFFECTS (rough parameters)
Al2F6 binding: 210 kJ/mol, 150 J/(mol K)
Al2F6 / AlF3 pressure: 2.6e-06
product pairs / monomers, same binding: 3.7e+03
reagent pair binding: 85 kJ/mol, 175 J/(mol K)
reagent pairs / monomers: 5.4e-06
disorder of 20 kJ/mol: rate times 67
useful / sublimation rate with disorder: 1.1e+05
heat capacity change: -20 J/(mol K)
its pressure factor at 767 K: 0.91
AlF2(CH3) / AlF(CH3)2 pressure: 4.6e-05
```
